**Kleinman parameter of a diamond crystal from Keating force constants**

The program tests \(\zeta=(\alpha-\beta)/(\alpha+\beta)\), where \(\alpha\) and \(\beta\) are the Keating bond and scalar-product constants. The parameter \(\zeta\) gives the shift \(\mathbf u=-\zeta(a_0/2)(\varepsilon_{yz},\varepsilon_{zx},\varepsilon_{xy})\) of one sublattice against the other, with \(a_0\) the lattice parameter and \(\varepsilon\) the tensor strain. It relaxes all atoms of an eight-atom periodic cell and asserts that the shift, the elastic constants and the clamped shear constant agree with the formulas, for one case with \(\alpha>\beta\) and one with \(\beta>\alpha\). It also asserts that, to first order in shear, bond lengths are kept at \(\zeta=1\), scalar products at \(\zeta=-1\) and bond angles at \(\zeta=-1/2\). For rough germanium values the output shows \(\zeta=0.52\) and, under 1 GPa tension along [110], an internal shift of 0.57 pm. True angle springs with the same \(C_{11}\) and \(C_{12}\) give 0.495, the largest of the changes that the program prints under neglected effects. The finite-strain and temperature shifts printed there are those of the Keating energy, whose anharmonicity has the wrong sign for germanium: its optical Grüneisen parameter is about −0.6, against about +1.1 for the real crystal. They therefore don't give the size of these effects in germanium, where the shift by thermal motion may be several times larger and rival the change from true angle springs.

## Numerical check

```python
"""Kleinman internal displacement of a diamond crystal in the Keating model.

Result under test: zeta = (alpha - beta)/(alpha + beta), where
  alpha, beta : Keating bond and dot-product constants (N/m)
  a0          : cubic lattice parameter; lengths below are in units a = a0/4
  strain      : symmetric tensor; e = (strain_yz, strain_zx, strain_xy)
  u           : extra shift of sublattice B against A, u = -zeta (a0/2) e
The formulas are compared with full relaxation of an eight-atom periodic cell.
"""
import itertools
import numpy as np
from scipy import constants as sc

# ---------- crystal, built by a distance search ----------
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]], float)
atoms = np.vstack([fcc, fcc + 1.0])          # first four: A, last four: B


def neighbours(squared_distance):
    first, second, vectors = [], [], []
    for i, j in itertools.product(range(8), repeat=2):
        for n in itertools.product((-1, 0, 1), repeat=3):
            v = atoms[j] - atoms[i] + 4.0 * np.array(n)
            if abs(v @ v - squared_distance) < 1e-9:
                first.append(i)
                second.append(j)
                vectors.append(v)
    return np.array(first), np.array(second), np.array(vectors)


I1, J1, V1 = neighbours(3.0)
I3, J3, V3 = neighbours(11.0)
assert len(I1) == 8 * 4 and len(I3) == 8 * 12
once1, once3 = I1 < 4, I3 < 4                # count every A-B pair once
pairs = np.array([(p, q) for p in range(len(I1))
                  for q in range(p + 1, len(I1)) if I1[p] == I1[q]])
assert len(pairs) == 8 * 6
P, Q = pairs.T


def deformed(strain, w, first=I1, second=J1, vectors=V1):
    return vectors @ (np.eye(3) + strain).T + w[second] - w[first]


def dots(r):
    return np.sum(r[P] * r[Q], axis=1)


def angles(r):
    length = np.linalg.norm(r, axis=1)
    return np.arccos(dots(r) / (length[P] * length[Q]))


# Each model returns f with energy = sum(f^2)/2, in units (N/m) a^2.
def keating(alpha, beta, k3=0.0):
    def f(strain, w):
        r = deformed(strain, w)
        parts = [np.sqrt(alpha) / 2 * (np.sum(r * r, axis=1) - 3)[once1],
                 np.sqrt(beta) / 2 * (dots(r) + 1)]
        if k3 > 0:
            far = np.linalg.norm(deformed(strain, w, I3, J3, V3), axis=1)
            parts.append(np.sqrt(k3) * (far - np.sqrt(11.0))[once3])
        return np.concatenate(parts)
    return f


def true_springs(k_r, k_theta):
    def f(strain, w):
        r = deformed(strain, w)
        stretch = (np.linalg.norm(r, axis=1) - np.sqrt(3.0))[once1]
        bend = np.sqrt(3.0) * (angles(r) - np.arccos(-1 / 3))
        return np.concatenate([np.sqrt(k_r) * stretch,
                               np.sqrt(k_theta) * bend])
    return f


def relax(model, strain):
    """Gauss-Newton relaxation of all 24 coordinates."""
    w, h = np.zeros(24), 1e-4
    for _ in range(7):
        f = model(strain, w.reshape(8, 3))
        jac = np.array([(model(strain, (w + d).reshape(8, 3))
                         - model(strain, (w - d).reshape(8, 3))) / (2 * h)
                        for d in h * np.eye(24)]).T
        w = w - np.linalg.lstsq(jac, f, rcond=1e-8)[0]
    w = w.reshape(8, 3)
    return w, 0.5 * np.sum(model(strain, w) ** 2)


def shift(w):
    return w[4:].mean(axis=0) - w[:4].mean(axis=0)


def shear_vector(strain):
    return np.array([strain[1, 2], strain[2, 0], strain[0, 1]])


general = 1e-4 * np.array([[0.7, 0.5, -0.8], [0.5, -0.4, 0.3],
                           [-0.8, 0.3, 0.9]])


def numerical_zeta(model):
    """Odd part of the response to a general strain; checks its direction."""
    wp, wm = relax(model, general)[0], relax(model, -general)[0]
    w = (wp - wm) / 2
    for group in (w[:4], w[4:]):             # sublattices must move rigidly
        assert np.max(np.abs(group - group.mean(axis=0))) < 1e-9
    u, e = shift(w), shear_vector(general)
    zeta = -(u @ e) / (2 * e @ e)
    assert np.max(np.abs(u + 2 * zeta * e)) < 1e-5 * np.max(np.abs(e))
    return zeta


def stiffness(model, direction, a_nm, relaxed=True):
    """Second derivative of energy density (GPa) along a strain direction."""
    s, total = 1e-4, 0.0
    for sign in (1, -1):
        strain = sign * s * direction
        if relaxed:
            total += relax(model, strain)[1]
        else:
            total += 0.5 * np.sum(model(strain, np.zeros((8, 3))) ** 2)
    return total / (64 * a_nm * s**2)


uniaxial = np.diag([1.0, 0, 0])
shear = np.array([[0, 0.5, 0], [0.5, 0, 0], [0, 0, 0]])


def numerical_constants(model, a_nm):
    c11 = stiffness(model, uniaxial, a_nm)
    c12 = (stiffness(model, np.eye(3), a_nm) - 3 * c11) / 6
    return c11, c12, stiffness(model, shear, a_nm)


# ---------- inputs of the example: rough typical germanium values ----------
alpha, beta, a0_nm = 38.0, 12.0, 0.566
stress = 1.0                                 # GPa, tension along [110]
mass = 72.63 * sc.atomic_mass
temperature, expansion = 400.0, 6e-6         # K, 1/K
a_nm = a0_nm / 4

# ---------- main tests, including a case with beta > alpha ----------
for al, be in ((alpha, beta), (20.0, 31.0)):
    model = keating(al, be)
    z_formula = (al - be) / (al + be)
    z_cell = numerical_zeta(model)
    assert abs(z_cell - z_formula) < 1e-5
    C_formula = np.array([al + 3 * be, al - be, 4 * al * be / (al + be)])
    C_formula /= a0_nm
    C_cell = np.array(numerical_constants(model, a_nm))
    assert np.allclose(C_cell, C_formula, rtol=1e-5, atol=1e-4)
    assert abs(2 * C_cell[1] / (C_cell[0] + C_cell[1]) - z_cell) < 1e-4
    clamped_cell = stiffness(model, shear, a_nm, relaxed=False)
    assert abs(clamped_cell / ((al + be) / a0_nm) - 1) < 1e-5
    assert abs(C_cell[2] / clamped_cell - (1 - z_cell**2)) < 1e-4
    k_r, k_t = 3 * al + be, 2 * be / 3
    springs = true_springs(k_r, k_t)
    zs_cell = numerical_zeta(springs)
    assert abs(zs_cell - (k_r - 4 * k_t) / (k_r + 8 * k_t)) < 1e-5
    assert abs(zs_cell - (9 * al - 5 * be) / (9 * al + 19 * be)) < 1e-5
    assert np.allclose(numerical_constants(springs, a_nm)[:2],
                       C_formula[:2], rtol=1e-5, atol=1e-4)
    if (al, be) == (alpha, beta):
        zeta, zeta_cell, zeta_springs = z_formula, z_cell, zs_cell
        C11, C12, C44 = C_formula
        clamped = clamped_cell

# ---------- what each special value of zeta preserves ----------
amount = 1e-5
yz = np.zeros((3, 3))
yz[1, 2] = yz[2, 1] = amount


def first_order_change(measure, z):
    w = np.zeros((8, 3))
    w[4:, 0] = -2 * z * amount
    return np.max(np.abs(measure(deformed(yz, w)) - measure(V1))) / amount


def lengths(r):
    return np.linalg.norm(r, axis=1)


for measure, special in ((lengths, 1.0), (dots, -1.0), (angles, -0.5)):
    assert first_order_change(measure, special) < 1e-3
    assert first_order_change(measure, 0.0) > 0.1
angle_affine = first_order_change(angles, 0.0)
angle_special = first_order_change(angles, -0.5)

# ---------- zone-centre optical vibration ----------
w = np.zeros((8, 3))
w[4:, 0] = 1e-4
energy = 0.5 * np.sum(keating(alpha, beta)(np.zeros((3, 3)), w) ** 2)
curvature = 2 * energy / (4 * 1e-8)          # N/m per primitive cell
assert abs(curvature / (4 * (alpha + beta)) - 1) < 1e-5
omega = np.sqrt(curvature / (mass / 2))
assert abs(omega**2 / (8 * (alpha + beta) / mass) - 1) < 1e-5

# ---------- germanium channel under [110] tension ----------
C = np.zeros((6, 6))
C[:3, :3] = C12
C[range(3), range(3)] = C11
C[range(3, 6), range(3, 6)] = C44
v = np.linalg.solve(C, stress * np.array([0.5, 0.5, 0, 0, 0, 0.5]))
strain = np.array([[v[0], v[5] / 2, v[4] / 2], [v[5] / 2, v[1], v[3] / 2],
                   [v[4] / 2, v[3] / 2, v[2]]])
exy = strain[0, 1]
assert abs(exy - stress / (4 * C44)) < 1e-12
u_linear = -2 * zeta * exy
w_full = relax(keating(alpha, beta), strain)[0]
u_full = shift(w_full)[2]
small = 10 * np.max(np.abs(strain)) ** 2     # room for second-order terms
assert abs(u_full - u_linear) < small
zeta_finite = -u_full / (2 * exy)

pm = 1000 * a_nm
d = np.sqrt(3.0)
bond_changes = []
for t, sign in (((1, 1, 1), 1), ((1, -1, -1), -1)):
    k = [n for n in range(len(I1)) if I1[n] == 0 and np.allclose(V1[n], t)][0]
    affine = d * (np.trace(strain) / 3 + sign * 2 / 3 * exy)
    relaxed = d * (np.trace(strain) / 3 + sign * 2 / 3 * exy * (1 - zeta))
    for predicted, ww in ((affine, np.zeros((8, 3))), (relaxed, w_full)):
        actual = lengths(deformed(strain, ww))[k] - d
        assert abs(actual - predicted) < small
    bond_changes.append((affine * pm, relaxed * pm))

# ---------- sizes of neglected effects ----------
k3 = 0.01 * alpha
zeta_third = numerical_zeta(keating(alpha, beta, k3))
third_formula = (alpha - beta - 9 * k3 / 11) / (alpha + beta + k3)
assert abs(zeta_third - third_formula) < 1e-5

T4 = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
nodes = [(-np.sqrt(3), 1 / 6), (0.0, 2 / 3), (np.sqrt(3), 1 / 6)]


def averaged_zeta(scale, rms):
    """Linear response with u jittering as a Gaussian of given rms."""
    def mean_energy(e, ux):
        F = np.eye(3)
        F[1, 2] = F[2, 1] = e
        total = 0.0
        for (x, p), (y, q), (z, s) in itertools.product(nodes, repeat=3):
            r = scale * T4 @ F + np.array([ux + rms * x, rms * y, rms * z])
            g = r @ r.T
            bond = np.sum((np.diag(g) - 3) ** 2)
            dot = np.sum((g[np.triu_indices(4, 1)] + 1) ** 2)
            total += p * q * s * (alpha * bond + 2 * beta * dot) / 8
        return total
    h = 1e-3
    uu = (mean_energy(0, h) - 2 * mean_energy(0, 0) + mean_energy(0, -h))
    ue = (mean_energy(h, h) - mean_energy(h, -h)
          - mean_energy(-h, h) + mean_energy(-h, -h)) / 4
    return ue / (2 * scale * uu)


assert abs(averaged_zeta(1.0, 0.0) - zeta) < 1e-4
x = sc.hbar * omega / (2 * sc.k * temperature)
rms_m = np.sqrt(sc.hbar / (mass * omega) / np.tanh(x))
zeta_hot = averaged_zeta(1.0, rms_m / (a_nm * 1e-9))
zeta_expanded = averaged_zeta(1 + expansion * (temperature - 300), 0.0)
zeta_still = averaged_zeta(1.0, 0.0)

# ---------- output ----------
print("INPUTS (rough typical germanium values)")
print(f"alpha = {alpha:.1f} N/m, beta = {beta:.1f} N/m")
print(f"lattice parameter a0 = {a0_nm:.3f} nm")
print(f"bond length = {d * a_nm:.4f} nm")
print(f"tension along [110] = {stress:.1f} GPa")
print(f"atomic mass = {mass / sc.atomic_mass:.2f} u")
print("KLEINMAN PARAMETER (dimensionless)")
print(f"formula = {zeta:.4f}")
print(f"relaxed eight-atom cell = {zeta_cell:.6f}")
print(f"test case alpha=20, beta=31 N/m: formula = {z_formula:.6f}")
print(f"same test case, relaxed cell = {z_cell:.6f}")
print("ELASTIC CONSTANTS")
print(f"C11 = {C11:.1f} GPa, C12 = {C12:.1f} GPa")
print(f"C44 relaxed = {C44:.1f} GPa, clamped = {clamped:.1f} GPa")
print("LARGEST ANGLE CHANGE PER UNIT TENSOR SHEAR")
print(f"at zeta = 0: {angle_affine:.4f} rad")
print(f"at zeta = -1/2: {angle_special:.1e} rad")
print("CHANNEL UNDER TENSION")
print(f"strain xx = yy = {100 * strain[0, 0]:.4f} %")
print(f"strain zz = {100 * strain[2, 2]:.4f} %")
print(f"tensor shear strain xy = {100 * exy:.4f} %")
print(f"internal shift u_z, linear = {u_linear * pm:.4f} pm")
print(f"internal shift u_z, full Keating = {u_full * pm:.4f} pm")
for name, (aff, rel) in zip(("[111]", "[1-1-1]"), bond_changes):
    print(f"bond {name} change: affine {aff:.4f} pm, relaxed {rel:.4f} pm")
print("NEGLECTED EFFECTS (zeta, dimensionless)")
print(f"true springs: k_r = {3 * alpha + beta:.1f} N/m, "
      f"k_theta = {2 * beta / 3:.1f} N/m")
print(f"true angle springs, same C11 and C12: {zeta_springs:.4f}")
print(f"third-neighbour spring {k3:.2f} N/m: {zeta_third:.4f}")
print(f"finite strain of the example: {zeta_finite:.4f}")
print(f"assumed expansion coefficient = {expansion:.1e} 1/K")
print(f"shift by expansion, 300 to {temperature:.0f} K: "
      f"{zeta_expanded - zeta_still:.5f}")
print(f"optical frequency = {omega / (2 * np.pi) / 1e12:.2f} THz")
print(f"one-oscillator rms of u per axis at {temperature:.0f} K = "
      f"{rms_m * 1e12:.2f} pm")
print(f"shift by this motion: {zeta_hot - zeta_still:.5f}")
print("checks complete")
```

Running it gives:

```
INPUTS (rough typical germanium values)
alpha = 38.0 N/m, beta = 12.0 N/m
lattice parameter a0 = 0.566 nm
bond length = 0.2451 nm
tension along [110] = 1.0 GPa
atomic mass = 72.63 u
KLEINMAN PARAMETER (dimensionless)
formula = 0.5200
relaxed eight-atom cell = 0.520000
test case alpha=20, beta=31 N/m: formula = -0.215686
same test case, relaxed cell = -0.215686
ELASTIC CONSTANTS
C11 = 130.7 GPa, C12 = 45.9 GPa
C44 relaxed = 64.5 GPa, clamped = 88.3 GPa
LARGEST ANGLE CHANGE PER UNIT TENSOR SHEAR
at zeta = 0: 0.9428 rad
at zeta = -1/2: 2.2e-11 rad
CHANNEL UNDER TENSION
strain xx = yy = 0.3463 %
strain zz = -0.2433 %
tensor shear strain xy = 0.3879 %
internal shift u_z, linear = -0.5708 pm
internal shift u_z, full Keating = -0.5728 pm
bond [111] change: affine 1.0007 pm, relaxed 0.6712 pm
bond [1-1-1] change: affine -0.2668 pm, relaxed 0.0628 pm
NEGLECTED EFFECTS (zeta, dimensionless)
true springs: k_r = 126.0 N/m, k_theta = 8.0 N/m
true angle springs, same C11 and C12: 0.4947
third-neighbour spring 0.38 N/m: 0.5099
finite strain of the example: 0.5218
assumed expansion coefficient = 6.0e-06 1/K
shift by expansion, 300 to 400 K: -0.00049
optical frequency = 9.17 THz
one-oscillator rms of u per axis at 400 K = 5.51 pm
shift by this motion: -0.00290
checks complete
```
